# Reflection electron-diffraction oscillations from terrace interference in layer-by-layer growth: a numerical check

```python
"""Specular electron-diffraction oscillations in layer-by-layer growth.

Result under test: I(x) = 1 - 4 x (1-x) sin^2(phi/2), relative to a flat face,
which becomes (1-2x)^2 when phi is an odd multiple of pi.
x    filling of the single incomplete layer (0 to 1)
phi  terrace phase 2 k d sin(angle); k vacuum wavenumber, d layer spacing
w    coherence length of the instrument; xi correlation length of terraces
Amplitudes use exp(-i phi n) for a terrace at level n.
Scattering at terrace edges is neglected, which requires wide terraces.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

rng = np.random.default_rng(12345)


def intensity(x, phi, coherence_factor=1.0):
    return 1 - 4 * x * (1 - x) * np.sin(phi / 2) ** 2 * coherence_factor


# ---------- beam and out-of-phase angle ----------
voltage = 15e3
spacing = 0.25e-9
order = 1
site_density = 1.0e19
flux = 2.0e18
rest = const.m_e * const.c ** 2
kinetic = const.e * voltage
momentum = np.sqrt(2 * const.m_e * kinetic * (1 + kinetic / (2 * rest)))
total_energy = np.hypot(momentum * const.c, rest)
assert abs((total_energy - rest) / kinetic - 1) < 1e-10
wavelength = const.h / momentum
k = 2 * np.pi / wavelength
angle = np.arcsin((order + 0.5) * wavelength / (2 * spacing))
phi_out = 2 * k * spacing * np.sin(angle)

# ---------- terrace phase from actual path lengths ----------
# Source and detector at 1 m; double rounding of k*path is about 3e-4 rad.


def path_length(x_pos, height):
    cx, sz = np.cos(angle), np.sin(angle)
    return (np.hypot(x_pos + cx, sz - height)
            + np.hypot(cx - x_pos, sz - height))


for lateral in (0.0, 3e-8, 1e-7):
    path_phase = k * (path_length(0.0, 0.0) - path_length(lateral, spacing))
    assert abs(path_phase - phi_out) < 3e-3

# ---------- terrace phase with refraction and multiple scattering ----------
gamma = 1 + kinetic / rest


def crystal_reflection(glancing, filled_layers, total_layers):
    """Reflection amplitude referred to a fixed plane above the crystal."""
    kz = k * np.sin(glancing)
    scale = 2 * const.m_e * gamma * const.e / const.hbar ** 2
    inner = [np.sqrt(kz ** 2 + scale * v) for v in (18 + 2j, 6 + 0.5j)]
    psi, slope = 1.0 + 0j, -1j * inner[0]
    for layer in range(total_layers):
        waves = inner if layer < filled_layers else [kz, kz]
        for q in waves:
            c, s = np.cos(q * spacing / 2), np.sin(q * spacing / 2)
            psi, slope = psi * c + slope * s / q, slope * c - q * psi * s
        size = abs(psi) + abs(slope) / kz
        psi, slope = psi / size, slope / size
    up = psi + slope / (1j * kz)
    down = psi - slope / (1j * kz)
    return up / down


for glancing in (angle, 0.8 * angle, 1.13 * angle):
    r_low = crystal_reflection(glancing, 300, 302)
    r_high = crystal_reflection(glancing, 301, 302)
    vacuum_phase = 2 * k * spacing * np.sin(glancing)
    assert abs(r_low) > 1e-4
    assert abs(r_high / r_low - np.exp(-1j * vacuum_phase)) < 1e-7
r_low = crystal_reflection(angle, 300, 302)
r_high = crystal_reflection(angle, 301, 302)
terrace_ratio = r_high / r_low

# ---------- simulated layer-by-layer growth on a lattice ----------
side = 32
sites = side * side
batch = 16


def grow(phi, layers=3):
    heights = np.zeros(sites, dtype=int)
    deposited, spike, diffuse = [0.0], [1.0], [0.0]
    for layer in range(layers):
        arrival = rng.permutation(sites)
        for start in range(0, sites, batch):
            heights[arrival[start:start + batch]] += 1
            field = np.exp(-1j * phi * heights).reshape(side, side)
            power = np.abs(np.fft.fft2(field)) ** 2 / sites ** 2
            deposited.append(heights.sum() / sites)
            spike.append(power[0, 0])
            diffuse.append(power.sum() - power[0, 0])
    return np.array(deposited), np.array(spike), np.array(diffuse)


growth_error = 0.0
for phi in (phi_out, 2.5 * np.pi, 2.0 * np.pi, 1.3):
    amount, spike, diffuse = grow(phi)
    x = amount - np.floor(amount)
    growth_error = max(growth_error, np.max(abs(spike - intensity(x, phi))))
    lost = 4 * x * (1 - x) * np.sin(phi / 2) ** 2
    assert np.max(abs(diffuse - lost)) < 1e-10
    if phi == phi_out:
        window = (amount > 0.5) & (amount < 1.5)
        period_layers = amount[window][np.argmax(spike[window])]
        step = batch / sites
        one = sites // batch
        slope_after = (spike[one + 1] - spike[one]) / step
        slope_before = (spike[one] - spike[one - 1]) / step
        half_spike = spike[one // 2]
        half_diffuse = diffuse[one // 2]
assert growth_error < 1e-10
assert abs(period_layers - 1) < 1e-12
# One-sided differences over a finite batch differ from 4 by 4*step.
assert abs(slope_after + 4) < 0.07 and abs(slope_before - 4) < 0.07

# ---------- harmonics of the out-of-phase record ----------
mean_level = quad(lambda x: intensity(x, phi_out), 0, 1)[0]
assert abs(mean_level - 1 / 3) < 1e-9
harmonics = []
for p in (1, 2, 3):
    value = 2 * quad(lambda x: intensity(x, phi_out)
                     * np.cos(2 * np.pi * p * x), 0, 1)[0]
    assert abs(value - 4 / (np.pi * p) ** 2) < 1e-9
    harmonics.append(value)

# ---------- finite coherence and random terrace sequences ----------


def terrace_sequence(filling, xi, length):
    change = 1 - np.exp(-1 / xi)
    pairs = int(1.2 * length * filling * (1 - filling) * change) + 1000
    runs = np.empty(2 * pairs, dtype=int)
    runs[0::2] = rng.geometric(filling * change, pairs)
    runs[1::2] = rng.geometric((1 - filling) * change, pairs)
    levels = np.repeat(np.arange(2 * pairs) % 2, runs)
    assert levels.size >= length
    return levels[:length]


length = 2 ** 21
w_sites = 40.0
decay = np.exp(-1 / w_sites)
wave = 2 * np.pi * np.fft.fftfreq(length)
acceptance = (1 - decay) ** 2 / (1 - 2 * decay * np.cos(wave) + decay ** 2)
coherence_rows = []
for filling, xi in ((0.3, 10.0), (0.5, 40.0), (0.3, 160.0)):
    levels = terrace_sequence(filling, xi, length)
    field = np.exp(-1j * phi_out * levels)
    power = np.abs(np.fft.fft(field)) ** 2 / length ** 2
    seen = np.sum(power * acceptance)
    law = intensity(filling, phi_out, w_sites / (w_sites + xi))
    # Sampling error is below 0.005 for the few thousand longest terraces.
    assert abs(seen - law) < 0.02
    coherence_rows.append((filling, xi, seen, law))

# ---------- random deposition without interlayer transport ----------
columns = 10 ** 6
random_rows = []
for layers in (0.5, 1.0):
    hits = rng.integers(0, columns, int(layers * columns))
    heights = np.bincount(hits, minlength=columns)
    for phi in (phi_out, 2.5 * np.pi):
        seen = abs(np.mean(np.exp(-1j * phi * heights))) ** 2
        law = np.exp(-2 * layers * (1 - np.cos(phi)))
        assert abs(seen - law) < 0.005
        if phi == phi_out:
            random_rows.append((layers, seen, law))

# ---------- worked example ----------
period = site_density / flux
print(f"accelerating voltage: {voltage/1e3:.1f} kV")
print(f"layer spacing d: {spacing*1e9:.3f} nm; order m = {order}")
print(f"electron wavelength: {wavelength*1e12:.4f} pm")
print(f"vacuum wavenumber k: {k:.5e} 1/m")
print(f"out-of-phase glancing angle: {np.degrees(angle):.4f} deg")
print(f"path difference 2 d sin(angle): "
      f"{2*spacing*np.sin(angle)*1e12:.4f} pm")
print(f"terrace phase / pi: {phi_out/np.pi:.4f}")
print(f"multiple-scattering model, reflectivity: {abs(r_low)**2:.3e}")
print(f"  amplitude ratio, raised/original: {terrace_ratio.real:.6f} (real)")
print(f"site density: {site_density:.2e} 1/m^2")
print(f"incorporated flux: {flux:.2e} 1/(m^2 s)")
print(f"oscillation period: {period:.3f} s")
print(f"growth rate: {spacing/period*1e9:.4f} nm/s")
for x in (0.0, 0.1, 0.25, 0.5, 0.75, 0.9, 1.0):
    print(f"filling {x:.2f}, time {x*period:.2f} s: "
          f"I = {abs(intensity(x, phi_out)):.4f}")
for multiple in (2.0, 2.5, 3.0):
    tilt = np.arcsin(multiple * np.pi / (2 * k * spacing))
    low = abs(intensity(0.5, multiple * np.pi))
    print(f"phase {multiple:.1f} pi: angle {np.degrees(tilt):.4f} deg, "
          f"minimum I = {low:.4f}")
print(f"simulated growth, largest deviation: {growth_error:.1e}")
print(f"simulated maximum after {period_layers:.4f} layer")
print(f"simulated slopes before/after completion: "
      f"{slope_before:.4f} / {slope_after:.4f} per layer")
print(f"half filling: spike {abs(half_spike):.4f}, "
      f"diffuse {half_diffuse:.4f}")
print(f"mean of oscillation: {mean_level:.4f}")
print("harmonics 1, 2, 3: " + ", ".join(f"{h:.4f}" for h in harmonics))
print(f"terrace sequences, w = {w_sites:.0f} sites:")
for filling, xi, seen, law in coherence_rows:
    print(f"  x = {filling:.1f}, xi = {xi:.0f} sites: "
          f"simulated {seen:.4f}, formula {law:.4f}")
w_length = 100e-9
print(f"example coherence length w: {w_length*1e9:.0f} nm")
for terrace in (50e-9, 1000e-9):
    factor = w_length / (w_length + terrace / 2)
    print(f"  random terraces, mean {terrace*1e9:.0f} nm: factor {factor:.4f}, "
          f"minimum I = {intensity(0.5, phi_out, factor):.4f}")
for layers, seen, law in random_rows:
    print(f"random deposition, {layers:.1f} layer: "
          f"simulated {seen:.4f}, formula {law:.4f}")
print("success")
```

It prints:

```
accelerating voltage: 15.0 kV
layer spacing d: 0.250 nm; order m = 1
electron wavelength: 9.9410 pm
vacuum wavenumber k: 6.32045e+11 1/m
out-of-phase glancing angle: 1.7090 deg
path difference 2 d sin(angle): 14.9116 pm
terrace phase / pi: 3.0000
multiple-scattering model, reflectivity: 9.161e-02
  amplitude ratio, raised/original: -1.000000 (real)
site density: 1.00e+19 1/m^2
incorporated flux: 2.00e+18 1/(m^2 s)
oscillation period: 5.000 s
growth rate: 0.0500 nm/s
filling 0.00, time 0.00 s: I = 1.0000
filling 0.10, time 0.50 s: I = 0.6400
filling 0.25, time 1.25 s: I = 0.2500
filling 0.50, time 2.50 s: I = 0.0000
filling 0.75, time 3.75 s: I = 0.2500
filling 0.90, time 4.50 s: I = 0.6400
filling 1.00, time 5.00 s: I = 1.0000
phase 2.0 pi: angle 1.1392 deg, minimum I = 1.0000
phase 2.5 pi: angle 1.4241 deg, minimum I = 0.5000
phase 3.0 pi: angle 1.7090 deg, minimum I = 0.0000
simulated growth, largest deviation: 1.1e-15
simulated maximum after 1.0000 layer
simulated slopes before/after completion: 3.9375 / -3.9375 per layer
half filling: spike 0.0000, diffuse 1.0000
mean of oscillation: 0.3333
harmonics 1, 2, 3: 0.4053, 0.1013, 0.0450
terrace sequences, w = 40 sites:
  x = 0.3, xi = 10 sites: simulated 0.3293, formula 0.3280
  x = 0.5, xi = 40 sites: simulated 0.4981, formula 0.5000
  x = 0.3, xi = 160 sites: simulated 0.8297, formula 0.8320
example coherence length w: 100 nm
  random terraces, mean 50 nm: factor 0.8000, minimum I = 0.2000
  random terraces, mean 1000 nm: factor 0.1667, minimum I = 0.8333
random deposition, 0.5 layer: simulated 0.1354, formula 0.1353
random deposition, 1.0 layer: simulated 0.0184, formula 0.0183
success
```
